# Gated and ungated plasmons of a two-dimensional electron sheet: verification in Python

```python
# Plasmons of a two-dimensional electron sheet with and without a nearby gate.
# Result under test, without retardation, with absolute permittivities:
#   gated:   omega^2 = n e^2 q / (m [eps2 + eps1 coth(q d)])  ->  (s q)^2,
#            s^2 = n e^2 d / (m eps1)  at long wavelength
#   ungated: omega^2 = n e^2 q / (m [eps2 + eps_top(q)])      ->  ~ q
# n: sheet density, m: effective mass, d: barrier thickness, q: wave number,
# eps1: barrier, eps2: buffer, eps_top: barrier of thickness d covered by air.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaincc, expit

e, hbar, eps0, c = const.e, const.hbar, const.epsilon_0, const.c
pi = np.pi

# Rough typical values for an AlGaN/GaN transistor channel
n = 1.0e17                  # m^-2
d = 25e-9                   # m
mass_ratio = 0.20
m = mass_ratio * const.m_e
er1, er2 = 9.0, 9.5
eps1, eps2 = er1 * eps0, er2 * eps0
temperature = 300.0         # K
mobility = 0.15             # m^2/Vs
mobility_cold = 1.0         # m^2/Vs
v_drift = 1.0e5             # m/s
gap_eV = 3.4
lo_meV, to_meV = 91.0, 69.0
wavelength = 1.0e-6         # m
q0 = 2 * pi / wavelength


def omega_gated(q):
    return np.sqrt(n * e**2 * q / (m * (eps2 + eps1 / np.tanh(q * d))))


def omega_open(q):
    t = np.tanh(q * d)
    eps_top = eps1 * (eps0 + eps1 * t) / (eps1 + eps0 * t)
    return np.sqrt(n * e**2 * q / (m * (eps2 + eps_top)))


s = np.sqrt(n * e**2 * d / (m * eps1))


# Test 1: finite-volume Poisson solution for the layered structures
def omega_poisson(q, layers, sheet_below):
    """layers: (relative permittivity, thickness), top to bottom; outer ends at
    zero potential; the sheet lies beneath layer number sheet_below."""
    cells = 4000
    h = np.concatenate([np.full(cells, t / cells) for _, t in layers])
    ep = np.concatenate([np.full(cells, er * eps0) for er, _ in layers])
    link = ep / h
    diagonal = link[:-1] + link[1:] + q**2 * (ep * h)[:-1] / 2 + q**2 * (ep * h)[1:] / 2
    band = np.zeros((3, diagonal.size))
    band[0, 1:] = -link[1:-1]
    band[1] = diagonal
    band[2, :-1] = -link[1:-1]
    source = np.zeros(diagonal.size)
    node = cells * (sheet_below + 1) - 1
    source[node] = 1.0
    potential_per_charge = solve_banded((1, 1), band, source)[node]
    return np.sqrt(n * e**2 * q**2 * potential_per_charge / m)


def poisson_gated(q):
    return omega_poisson(q, [(er1, d), (er2, 14 / q)], 0)


def poisson_open(q):
    return omega_poisson(q, [(1.0, 14 / q), (er1, d), (er2, 14 / q)], 1)


for q in (0.01 / d, q0, 1.0 / d, 3.0 / d):
    assert abs(poisson_gated(q) / omega_gated(q) - 1) < 1e-5
    assert abs(poisson_open(q) / omega_open(q) - 1) < 1e-5

# Test 2: long-wave expansion and exponents, from the Poisson solution
x_small = 0.01
r = er2 / er1
ratio = (poisson_gated(x_small / d) / (s * x_small / d))**2
second_coefficient = (ratio - (1 - r * x_small)) / x_small**2
assert abs(second_coefficient - (r**2 - 1 / 3)) < 0.05


def exponent(omega_function, q):
    step = 0.01
    up, down = omega_function(q * np.exp(step)), omega_function(q * np.exp(-step))
    return np.log(up / down) / (2 * step)


assert abs(exponent(poisson_gated, x_small / d) - 1.0) < 0.01
assert abs(exponent(poisson_open, x_small / d) - 0.5) < 0.01


# Test 3: Newton's law for discrete charged lines in one uniform dielectric
def omega_lines(q, gated):
    count = 20001
    period = 2 * pi / q
    spacing = period / count
    half = count // 2
    index = np.concatenate([np.arange(-half, 0), np.arange(1, half + 1)])
    amplitude = 0.01 * spacing
    separation = -index * spacing + amplitude * (1 - np.cos(2 * pi * index / count))
    angle = 2 * pi * separation / period
    line_charge = -e * n * spacing
    shape = np.sin(angle) / (2 * np.sin(angle / 2)**2)
    if gated:
        height = 2 * pi * (2 * d) / period
        shape = shape - np.sin(angle) / (2 * np.sinh(height / 2)**2
                                         + 2 * np.sin(angle / 2)**2)
    field = line_charge / (2 * eps1 * period) * np.sum(shape)
    return np.sqrt(-(-e * field / m) / amplitude)


for q in (q0, 1.0 / d):
    uniform_gated = np.sqrt(n * e**2 * q / (m * eps1 * (1 + 1 / np.tanh(q * d))))
    uniform_open = np.sqrt(n * e**2 * q / (2 * m * eps1))
    # discreteness error is about 1/count divided by 1 - exp(-2 q d)
    assert abs(omega_lines(q, True) / uniform_gated - 1) < 5e-4
    assert abs(omega_lines(q, False) / uniform_open - 1) < 5e-4

# Test 4: friction and drift from the nonlinear fluid equations (units s = q = 1)
tau = m * mobility / e
tau_cold = m * mobility_cold / e
drift = v_drift / s
rate = 1 / (s * q0 * tau)
points = 16
grid = 2 * pi * np.arange(points) / points
wave_numbers = np.fft.fftfreq(points, 1 / points)
wave_numbers[points // 2] = 0.0


def gradient(f):
    return np.fft.ifft(1j * wave_numbers * np.fft.fft(f)).real


def fluid(_, state):
    density, velocity = state[:points], state[points:]
    return np.concatenate([-gradient(density * velocity),
                           -velocity * gradient(velocity) - gradient(density)
                           - rate * (velocity - drift)])


start = np.concatenate([1 + 1e-4 * np.cos(grid), np.full(points, drift)])
run = solve_ivp(fluid, (0, 3), start, method="DOP853", t_eval=[0, 1, 2, 3],
                rtol=1e-11, atol=1e-14)
a = np.fft.fft(run.y[:points], axis=0)[1]
p_coef, r_coef = np.linalg.solve([[a[1], a[0]], [a[2], a[1]]], [a[2], a[3]])
measured = 1j * np.log(np.roots([1, -p_coef, -r_coef]))
measured = measured[np.argsort(measured.real)]
root = np.sqrt(1 - rate**2 / 4)
predicted = np.array([drift - root, drift + root]) - 0.5j * rate
assert np.max(np.abs(measured - predicted)) < 1e-5

# Test 5: velocity spread, collisionless kinetic response in the long-wave limit,
# with all electrons in the lowest level of motion across the layer
k_fermi = np.sqrt(2 * pi * n)
v_fermi = hbar * k_fermi / m
e_fermi = (hbar * k_fermi)**2 / (2 * m)
states = m / (pi * hbar**2)
coupling = e**2 * d / eps1
g = coupling * states
s_kinetic = v_fermi * (g + 1) / np.sqrt(2 * g + 1)
theta = 2 * pi * (np.arange(4000) + 0.5) / 4000


def kinetic_condition(speed_ratio):
    return g * np.mean(np.cos(theta) / (speed_ratio - np.cos(theta))) - 1


s_quadrature = v_fermi * brentq(kinetic_condition, 1.01, 100, xtol=1e-12)
assert abs(s_quadrature / s_kinetic - 1) < 1e-8

kT = const.k * temperature
mu = kT * np.log(np.expm1(e_fermi / kT))
top = mu + 30 * kT
energy = np.linspace(0, top, 20001)
occupation = expit((mu - energy) / kT)
assert abs(np.trapezoid(occupation, energy) * states / n - 1) < 1e-5
mean_vx2 = np.trapezoid(energy * occupation, energy) * states / n / m


def warm_condition(speed):
    weight = occupation * (1 - occupation) / kT
    bracket = 1 / np.sqrt(1 - 2 * energy / (m * speed**2)) - 1
    return coupling * states * np.trapezoid(weight * bracket, energy) - 1


s_warm = brentq(warm_condition, 0.9 * s, 2 * s)
assert 2 * top / m < (0.9 * s)**2
# neglected next order is of relative size (mean_vx2 / s^2)^2
assert abs(s_warm**2 / (s**2 + 3 * mean_vx2) - 1) < 0.005
assert abs(s_kinetic**2 / (s**2 + 0.75 * v_fermi**2) - 1) < 0.005

# Test 6: finite depth of the electron layer, by minimising the energy with all
# electrons in the lowest level; the depth added to d is for a frozen profile and
# is smaller when the profile follows the density, as it does for slow waves
b = (33 * m * e**2 * n / (8 * hbar**2 * eps2))**(1 / 3)
overlap = quad(lambda u: gammaincc(3, u)**2, 0, 60)[0]
slope_square = quad(lambda u: 0.5 * ((1 - u / 2) * np.exp(-u / 2))**2, 0, 80)[0]


def layer_energy(b_per_nm):
    b_si = b_per_nm * 1e9
    kinetic = hbar**2 * b_si**2 * slope_square / (2 * m)
    electric = e**2 * n * overlap / (2 * eps2 * b_si)
    return (kinetic + electric) / e


best = minimize_scalar(layer_energy, bounds=(0.1, 10), method="bounded",
                       options={"xatol": 1e-9})
assert abs(best.x * 1e9 / b - 1) < 1e-5
assert abs(overlap - 33 / 16) < 1e-8
extra_d = 33 / (16 * b) * eps1 / eps2
depth_shift = np.sqrt(1 + extra_d / d) - 1

# Test 7: mass at the Fermi level for E (1 + E/gap) = hbar^2 k^2 / 2m, with the
# in-plane energy only; kinetic energy across the layer raises the mass further
gap = gap_eV * e
mass_factor = np.sqrt(1 + 4 * e_fermi / gap)


def band(k):
    return gap / 2 * (np.sqrt(1 + 4 * (hbar * k)**2 / (2 * m * gap)) - 1)


dk = 1e-4 * k_fermi
velocity = (band(k_fermi + dk) - band(k_fermi - dk)) / (2 * dk * hbar)
assert abs(hbar * k_fermi / velocity / m / mass_factor - 1) < 1e-6

# Worked example and size of neglected effects
w_g, w_o = omega_gated(q0), omega_open(q0)
quantum_meV = hbar * w_g / e * 1e3
lattice = (1 - (quantum_meV / lo_meV)**2) / (1 - (quantum_meV / to_meV)**2)
overdrive = n * e * d / eps1
q_light = n * e**2 / (m * (eps2 + eps0)) * er2 / c**2
THz = 2 * pi * 1e12

print(f"sheet density: {n*1e-4:.1e} cm^-2; barrier: {d*1e9:.0f} nm")
print(f"mass: {mass_ratio:.2f} m_e; eps_r barrier {er1:.1f}, buffer {er2:.1f}")
print(f"temperature: {temperature:.0f} K; wavelength: {wavelength*1e6:.1f} um")
print(f"wave number q: {q0:.3e} m^-1; q d = {q0*d:.4f}")
print(f"gated wave speed s: {s:.3e} m/s")
print(f"equivalent voltage m s^2/e = e n d/eps1: {overdrive:.2f} V")
print(f"linear law s q/2pi: {s*q0/THz:.3f} THz")
print(f"gated, full formula: {w_g/THz:.3f} THz")
print(f"finite q d lowers frequency by: {100*(1-w_g/(s*q0)):.1f} %")
print(f"ungated, full formula: {w_o/THz:.3f} THz")
w_air = np.sqrt(n * e**2 * q0 / (m * (eps2 + eps0)))
print(f"ungated, pure square-root law: {w_air/THz:.3f} THz")
print("wavelength um | gated THz | linear THz | ungated THz | ratio")
for lam in (10e-6, 3e-6, 1e-6, 0.3e-6):
    q = 2 * pi / lam
    f_g, f_o = omega_gated(q) / THz, omega_open(q) / THz
    print(f"{lam*1e6:5.1f} | {f_g:.3f} | {s*q/THz:.3f} | {f_o:.3f} | {f_o/f_g:.2f}")
for lam in (10e-6, 1e-6):
    q = 2 * pi / lam
    x_g, x_o = exponent(omega_gated, q), exponent(omega_open, q)
    print(f"exponent at {lam*1e6:.0f} um: gated {x_g:.3f}, ungated {x_o:.3f}")
    print(f"group velocity at {lam*1e6:.0f} um: gated {x_g*omega_gated(q)/q:.3e},"
          f" ungated {x_o*omega_open(q)/q:.3e} m/s")
print(f"second expansion coefficient: Poisson {second_coefficient:.3f},"
      f" formula {r**2-1/3:.3f}")
print(f"charged lines, gated, eps_r {er1:.0f} all round:"
      f" {omega_lines(q0, True)/THz:.4f} THz")
w_uniform = np.sqrt(n * e**2 * q0 / (m * eps1 * (1 + 1 / np.tanh(q0 * d))))
print(f"formula for the same case: {w_uniform/THz:.4f} THz")
print("-- neglected effects --")
print(f"layer: mean depth {3/b*1e9:.2f} nm, added to d {extra_d*1e9:.2f} nm")
print(f"layer depth (frozen profile, lowest level only) raises s by: {100*depth_shift:.1f} %")
print(f"Fermi energy: {e_fermi/e*1e3:.0f} meV; kT: {kT/e*1e3:.1f} meV")
print(f"Fermi velocity: {v_fermi:.3e} m/s")
print(f"velocity spread raises s: {100*(s_kinetic/s-1):.2f} % at 0 K,"
      f" {100*(s_warm/s-1):.2f} % at {temperature:.0f} K")
print(f"gap {gap_eV:.1f} eV, in-plane energy only: mass factor {mass_factor:.3f},"
      f" s changes by {100*(mass_factor**-0.5-1):.1f} %")
print(f"drift {v_drift:.1e} m/s: v0/s = {100*drift:.1f} %")
for label, mob, t in (("300 K", mobility, tau), ("cold", mobility_cold, tau_cold)):
    print(f"{label}: mobility {mob*1e4:.0f} cm2/Vs, tau {t*1e12:.3f} ps,"
          f" omega tau {w_g*t:.2f}")
    print(f"  linear law: amplitude decay length 2 s tau: {2*s*t*1e6:.2f} um;"
          f" longest wave 4 pi s tau: {4*pi*s*t*1e6:.1f} um")
damped = np.sqrt(w_g**2 - 1 / (4 * tau**2))
print(f"300 K damping lowers frequency by: {100*(1-damped/w_g):.1f} %")
print(f"plasmon quantum: {quantum_meV:.2f} meV; lattice modes TO {to_meV:.0f},"
      f" LO {lo_meV:.0f} meV")
print(f"lattice dispersion changes frequency by: {100*(lattice**-0.5-1):.2f} %")
print(f"retardation eps_r (omega/cq)^2: gated {er1*(w_g/(c*q0))**2:.1e},"
      f" ungated {er2*(w_o/(c*q0))**2:.1e}")
print(f"ungated root law meets buffer light line at: {2*pi/q_light*1e6:.0f} um")
print(f"barrier field change e n/eps1: {e*n/eps1*1e-8:.2f} MV/cm")
print(f"long-wave limit, voltage of a 1 % density ripple: {overdrive*0.01*1e3:.0f} mV")
print("all tests passed")
```

Output:

```
sheet density: 1.0e+13 cm^-2; barrier: 25 nm
mass: 0.20 m_e; eps_r barrier 9.0, buffer 9.5
temperature: 300 K; wavelength: 1.0 um
wave number q: 6.283e+06 m^-1; q d = 0.1571
gated wave speed s: 2.102e+06 m/s
equivalent voltage m s^2/e = e n d/eps1: 5.03 V
linear law s q/2pi: 2.102 THz
gated, full formula: 1.940 THz
finite q d lowers frequency by: 7.7 %
ungated, full formula: 4.621 THz
ungated, pure square-root law: 4.911 THz
wavelength um | gated THz | linear THz | ungated THz | ratio
 10.0 | 0.209 | 0.210 | 1.543 | 7.40
  3.0 | 0.682 | 0.701 | 2.775 | 4.07
  1.0 | 1.940 | 2.102 | 4.621 | 2.38
  0.3 | 5.468 | 7.008 | 7.616 | 1.39
exponent at 10 um: gated 0.992, ungated 0.493
group velocity at 10 um: gated 2.068e+06, ungated 7.613e+06 m/s
exponent at 1 um: gated 0.922, ungated 0.445
group velocity at 1 um: gated 1.790e+06, ungated 2.054e+06 m/s
second expansion coefficient: Poisson 0.776, formula 0.781
charged lines, gated, eps_r 9 all round: 1.9475 THz
formula for the same case: 1.9476 THz
-- neglected effects --
layer: mean depth 2.36 nm, added to d 1.54 nm
layer depth (frozen profile, lowest level only) raises s by: 3.0 %
Fermi energy: 120 meV; kT: 25.9 meV
Fermi velocity: 4.588e+05 m/s
velocity spread raises s: 1.78 % at 0 K, 2.05 % at 300 K
gap 3.4 eV, in-plane energy only: mass factor 1.068, s changes by -3.2 %
drift 1.0e+05 m/s: v0/s = 4.8 %
300 K: mobility 1500 cm2/Vs, tau 0.171 ps, omega tau 2.08
  linear law: amplitude decay length 2 s tau: 0.72 um; longest wave 4 pi s tau: 4.5 um
cold: mobility 10000 cm2/Vs, tau 1.137 ps, omega tau 13.86
  linear law: amplitude decay length 2 s tau: 4.78 um; longest wave 4 pi s tau: 30.0 um
300 K damping lowers frequency by: 2.9 %
plasmon quantum: 8.02 meV; lattice modes TO 69, LO 91 meV
lattice dispersion changes frequency by: -0.29 %
retardation eps_r (omega/cq)^2: gated 3.8e-04, ungated 2.3e-03
ungated root law meets buffer light line at: 392 um
barrier field change e n/eps1: 2.01 MV/cm
long-wave limit, voltage of a 1 % density ripple: 50 mV
all tests passed
```
